# Simultaneous and sequential impact of one sphere on two touching spheres: verification in Python

```python
"""
Result under test: a smooth elastic sphere (mass m, speed v along +x) hits two
identical touching spheres at rest.
  simultaneous symmetric impact : projectile velocity = -v/5 along x
  successive binary collisions  : projectile velocity = v(-1/8, -sqrt(3)/8),
                                  i.e. speed v/4 at 120 degrees to +x
Symbols: d sphere diameter, b lateral offset of the projectile, tau duration of
a binary spring contact, lag delay between first contacts with the two targets
if the projectile kept its initial velocity (the first contact slows it, so the
actual delay is longer).
Reduced units m = d = v = 1 are used for the tests; nm, eV, ps for germanium.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp

ROOT3 = np.sqrt(3.0)
PAIRS = ((0, 1), (0, 2), (1, 2))
SIMULTANEOUS = np.array([[-1/5, 0], [3/5, ROOT3/5], [3/5, -ROOT3/5]])
SEQUENTIAL = np.array([[-1/8, -ROOT3/8], [3/4, ROOT3/4], [3/8, -ROOT3/8]])


def angle_deg(velocity):
    return np.degrees(np.arctan2(abs(velocity[1]), velocity[0]))


# --- conservation laws with mirror symmetry, solved symbolically
back, target = sp.symbols("back target", real=True)
roots = sp.solve([back + sp.sqrt(3)*target - 1,
                  back**2 + 2*target**2 - 1], [back, target], dict=True)
assert {r[back] for r in roots} == {sp.Integer(1), sp.Rational(-1, 5)}


# --- hard spheres: find every collision by its time, in any order
def hard_sphere_run(offset):
    r = np.array([[-2.0, offset], [0.0, 0.5], [0.0, -0.5]])
    u = np.array([[1.0, 0.0], [0.0, 0.0], [0.0, 0.0]])
    history = []
    while len(history) < 20:
        events = []
        for i, j in PAIRS:
            s, w = r[j] - r[i], u[j] - u[i]
            approach, w2 = s @ w, w @ w
            disc = approach**2 - w2*(s @ s - 1.0)
            if approach < -1e-12 and disc > 0:
                wait = (-approach - np.sqrt(disc))/w2
                events.append((max(wait, 0.0), i, j))
        if not events:
            return u, history
        wait, i, j = min(events)
        r = r + u*wait
        n = (r[j] - r[i])/np.linalg.norm(r[j] - r[i])
        exchange = ((u[i] - u[j]) @ n)*n
        u[i] -= exchange
        u[j] += exchange
        history.append((i, j))
    raise RuntimeError("collision sequence did not end")


hard_up, order_up = hard_sphere_run(1e-6)
hard_down, order_down = hard_sphere_run(-1e-6)
assert order_up == [(0, 1), (0, 2)] and order_down == [(0, 2), (0, 1)]
assert np.allclose(hard_up, SEQUENTIAL, atol=2e-5)  # error of order b
assert np.allclose(hard_down[0], SEQUENTIAL[0]*[1, -1], atol=2e-5)


# --- spheres with stiff linear spring contacts, integrated in time
def spring_run(lag_over_tau, tau=1e-4):
    b = lag_over_tau*tau*ROOT3/2
    stiffness = 0.5*(np.pi/tau)**2      # reduced mass 1/2
    r = np.array([[-np.sqrt(1 - (0.5 - b)**2), b], [0, 0.5], [0, -0.5]])
    u = np.array([[1.0, 0.0], [0.0, 0.0], [0.0, 0.0]])

    def force(pos):
        f = np.zeros((3, 2))
        for i, j in PAIRS:
            s = pos[j] - pos[i]
            length = np.hypot(s[0], s[1])
            if length < 1.0:
                push = stiffness*(1.0 - length)*s/length
                f[j] += push
                f[i] -= push
        return f

    dt = tau/200
    f = force(r)
    for _ in range(int((5*b + 6*tau)/dt)):
        u = u + 0.5*dt*f
        r = r + dt*u
        f = force(r)
        u = u + 0.5*dt*f
    return u


spring_symmetric = spring_run(0.0)
lag_ratios = (0.001, 0.1, 0.3, 1.0, 10.0)
spring_results = [spring_run(q) for q in lag_ratios]
assert np.allclose(spring_symmetric, SIMULTANEOUS, atol=2e-3)
assert np.allclose(spring_results[0], SIMULTANEOUS, atol=1e-2)
assert np.allclose(spring_results[-1], SEQUENTIAL, atol=1e-2)
normal = np.array([ROOT3/2, 0.5])
rebound = (spring_symmetric[1] - spring_symmetric[0]) @ normal
assert abs(rebound - ROOT3/2) < 2e-3    # normal relative velocity reverses

b_test = 1e-3
lag_geometry = np.sqrt(1 - (0.5 - b_test)**2) - np.sqrt(1 - (0.5 + b_test)**2)
assert abs(lag_geometry/(2*b_test/ROOT3) - 1) < 1e-4

# --- germanium: ZBL repulsion, lengths nm, energies eV, times ps
# ZBL leaves out bonding. At the bond length a real Ge pair is bound, so the
# potential is outside its regime there and the recoil energy is illustrative.
Z = 32
mass_u = 72.63
bond = 0.245
mass = mass_u*const.atomic_mass*1e6/const.e    # eV ps^2 / nm^2
coulomb = const.e/(4*np.pi*const.epsilon_0)*1e9  # eV nm
bohr = const.physical_constants["Bohr radius"][0]*1e9
screen = 0.88534*bohr/(2*Z**0.23)
AMP = np.array([0.18175, 0.50986, 0.28022, 0.02817])
DECAY = np.array([3.19980, 0.94229, 0.40290, 0.20162])/screen


def zbl_energy(dist):
    return coulomb*Z*Z/dist*np.sum(AMP*np.exp(-DECAY*dist))


def zbl_force(dist):
    terms = AMP*np.exp(-DECAY*dist)
    return coulomb*Z*Z*np.sum(terms*(1/dist**2 + DECAY/dist))


def zbl_run(energy, offset, targets):
    """Free atoms; only projectile-target forces act. Velocities in units of v."""
    count = len(targets) + 1
    speed = np.sqrt(2*energy/mass)
    r0 = np.vstack([[-1.0, offset], targets])
    u0 = np.zeros((count, 2))
    u0[0, 0] = speed

    def rhs(_, y):
        r = y[:2*count].reshape(count, 2)
        acc = np.zeros((count, 2))
        for j in range(1, count):
            s = r[j] - r[0]
            dist = np.hypot(s[0], s[1])
            push = zbl_force(dist)*s/dist/mass
            acc[j] += push
            acc[0] -= push
        return np.concatenate([y[2*count:], acc.ravel()])

    end = 6.0/speed
    sol = solve_ivp(rhs, (0, end), np.concatenate([r0.ravel(), u0.ravel()]),
                    method="DOP853", rtol=1e-9, atol=1e-11,
                    t_eval=np.linspace(0, end, 12001))
    assert sol.success
    path = sol.y[:2*count].reshape(count, 2, -1)
    nearest = min(np.hypot(*(path[j] - path[0])).min() for j in range(1, count))
    u = sol.y[2*count:, -1].reshape(count, 2)/speed
    assert abs(np.sum(u**2) - 1) < 1e-4      # all energy is kinetic again
    assert np.allclose(u.sum(axis=0), [1, 0], atol=1e-6)
    return u, nearest


energy = 2*zbl_energy(bond)
speed_si = np.sqrt(2*energy*const.e/(mass_u*const.atomic_mass))
_, head_on_nearest = zbl_run(energy, 0.0, [[0.0, 0.0]])
assert abs(head_on_nearest - bond) < 1e-4

pair = [[0.0, bond/2], [0.0, -bond/2]]
thermal_offset = 0.01
high_energy = 40.0
soft_centre, _ = zbl_run(energy, 0.0, pair)
soft_offset, _ = zbl_run(energy, thermal_offset, pair)
soft_fast, _ = zbl_run(high_energy, 0.0, pair)
force_length = zbl_energy(bond)/zbl_force(bond)
lag_fs = 2*thermal_offset/(ROOT3*speed_si*1e-3)*1e3
soft_time_fs = force_length/(speed_si*1e-3)*1e3

# --- printed numbers
print("REDUCED RESULTS (velocities in units of v)")
print(f"simultaneous, springs: projectile vx = {spring_symmetric[0, 0]:.4f}")
print(f"simultaneous, springs: target speed = "
      f"{np.linalg.norm(spring_symmetric[1]):.4f}")
print(f"sequential, hard spheres: collisions = {len(order_up)}")
for name, u in zip(("projectile", "target 1", "target 2"), hard_up):
    print(f"sequential {name}: vx = {u[0]:.4f}, vy = {u[1]:.4f}, "
          f"energy share = {u @ u:.4f}")
print(f"sequential projectile: speed = {np.linalg.norm(hard_up[0]):.4f}, "
      f"angle = {angle_deg(hard_up[0]):.2f} deg")
mean_order = 0.5*(hard_up[0] + hard_down[0])
print(f"mean of both orders: projectile vx = {mean_order[0]:.4f}")
print("SPRING SPHERES: effect of lag/tau")
for q, u in zip(lag_ratios, spring_results):
    print(f"lag/tau = {q:g}: speed = {np.linalg.norm(u[0]):.4f}, "
          f"angle = {angle_deg(u[0]):.1f} deg")
print("GERMANIUM EXAMPLE")
print(f"atomic mass (input) = {mass_u:.2f} u")
print(f"bond length = sphere diameter (rough input) = {bond:.3f} nm")
print(f"ZBL energy at that distance (bonding left out) = {zbl_energy(bond):.3f} eV")
print(f"recoil energy E = {energy:.3f} eV")
print(f"recoil speed v = {speed_si:.0f} m/s")
for name, u in (("simultaneous", SIMULTANEOUS), ("sequential", SEQUENTIAL)):
    e = energy*np.sum(u**2, axis=1)
    print(f"{name}: projectile speed = "
          f"{speed_si*np.linalg.norm(u[0]):.0f} m/s")
    print(f"{name}: energies projectile, target 1, target 2 = "
          f"{e[0]:.3f}, {e[1]:.3f}, {e[2]:.3f} eV")
print("NEGLECTED EFFECTS")
print(f"ZBL force length V/|dV/dr| at contact = {force_length:.4f} nm")
for name, u in (("ZBL, E as above, centred", soft_centre),
                (f"ZBL, offset {thermal_offset:.2f} nm", soft_offset),
                (f"ZBL, {high_energy:.0f} eV, centred", soft_fast)):
    print(f"{name}: projectile vx/v = {u[0, 0]:.4f}, vy/v = {u[0, 1]:.4f}")
shares = np.sum(soft_offset**2, axis=1)
print(f"ZBL with offset: energy shares = {shares[0]:.3f}, "
      f"{shares[1]:.3f}, {shares[2]:.3f}")
print(f"contact lag for that offset = {lag_fs:.2f} fs")
print(f"time to cross the force length = {soft_time_fs:.2f} fs")
print(f"time to cross one diameter = {bond/(speed_si*1e-3)*1e3:.0f} fs")
optical_thz = 9.0
print(f"lattice period at rough {optical_thz:.0f} THz = "
      f"{1e3/optical_thz:.0f} fs")
cohesive, threshold = 3.9, 15.0
print(f"E / cohesive energy (rough {cohesive} eV) = {energy/cohesive:.2f}")
print(f"E / displacement energy (rough {threshold:.0f} eV) = "
      f"{energy/threshold:.2f}")
print(f"thermal energy 3kT/2 at 300 K = {1.5*const.k*300/const.e:.4f} eV")
print("checks complete")
```

Output:

```
REDUCED RESULTS (velocities in units of v)
simultaneous, springs: projectile vx = -0.2000
simultaneous, springs: target speed = 0.6928
sequential, hard spheres: collisions = 2
sequential projectile: vx = -0.1250, vy = -0.2165, energy share = 0.0625
sequential target 1: vx = 0.7500, vy = 0.4330, energy share = 0.7500
sequential target 2: vx = 0.3750, vy = -0.2165, energy share = 0.1875
sequential projectile: speed = 0.2500, angle = 120.00 deg
mean of both orders: projectile vx = -0.1250
SPRING SPHERES: effect of lag/tau
lag/tau = 0.001: speed = 0.2000, angle = 179.9 deg
lag/tau = 0.1: speed = 0.2026, angle = 165.5 deg
lag/tau = 0.3: speed = 0.2208, angle = 139.9 deg
lag/tau = 1: speed = 0.2500, angle = 120.0 deg
lag/tau = 10: speed = 0.2500, angle = 120.0 deg
GERMANIUM EXAMPLE
atomic mass (input) = 72.63 u
bond length = sphere diameter (rough input) = 0.245 nm
ZBL energy at that distance (bonding left out) = 1.720 eV
recoil energy E = 3.441 eV
recoil speed v = 3024 m/s
simultaneous: projectile speed = 605 m/s
simultaneous: energies projectile, target 1, target 2 = 0.138, 1.652, 1.652 eV
sequential: projectile speed = 756 m/s
sequential: energies projectile, target 1, target 2 = 0.215, 2.581, 0.645 eV
NEGLECTED EFFECTS
ZBL force length V/|dV/dr| at contact = 0.0403 nm
ZBL, E as above, centred: projectile vx/v = -0.2164, vy/v = 0.0000
ZBL, offset 0.01 nm: projectile vx/v = -0.2157, vy/v = 0.0090
ZBL, 40 eV, centred: projectile vx/v = 0.0413, vy/v = 0.0000
ZBL with offset: energy shares = 0.047, 0.525, 0.428
contact lag for that offset = 3.82 fs
time to cross the force length = 13.33 fs
time to cross one diameter = 81 fs
lattice period at rough 9 THz = 111 fs
E / cohesive energy (rough 3.9 eV) = 0.88
E / displacement energy (rough 15 eV) = 0.23
thermal energy 3kT/2 at 300 K = 0.0388 eV
checks complete
```
